# Appendix A. SU(N) superexchange and the Young-diagram spectrum

## A.1 Premises and conventions

Consider fermions with $N\ge 2$ internal states, called flavours, on a graph of $L\ge 2$ sites with one orbital each. Sites are labelled $i,j,k$. Flavours run from 1 to $N$ and are labelled by Greek letters or by $r,s$. The operators obey $\{c_{i\alpha},c^\dagger_{j\beta}\}=\delta_{ij}\delta_{\alpha\beta}$ and $\{c_{i\alpha},c_{j\beta}\}=0$. Define

$$
B_{ij}=\sum_\alpha c^\dagger_{i\alpha}c_{j\alpha},\qquad n_i=B_{ii},\qquad S_i^{\alpha\beta}=c^\dagger_{i\alpha}c_{i\beta},\qquad S^{\alpha\beta}=\sum_i S_i^{\alpha\beta}.
$$

Thus $B_{ij}$ moves a fermion from $j$ to $i$ without changing its flavour, and $S_i^{\alpha\beta}$ changes flavour $\beta$ into $\alpha$ without moving the fermion. The Hubbard Hamiltonian is

$$
H=T+V,\qquad T=-t\sum_{\langle ij\rangle}\left(B_{ij}+B_{ji}\right),\qquad V=\frac U2\sum_i n_i(n_i-1), \tag{A1}
$$

where $\langle ij\rangle$ counts each bond between two distinct sites once. The derivation rests on four premises.

1. The hopping amplitude $t>0$ and the repulsion $U>0$ are independent of flavour and are the same on all bonds and sites.
2. The number of fermions equals the number of sites, $L$.
3. With $z$ the largest number of bonds at any site, the energy $\tau=Lzt$ satisfies $\tau<U/2$. Energies are expanded in $\tau/U$ at fixed $L$.
4. For the Young-diagram spectrum, every pair of sites is a bond, so that $z=L-1$. Sections A.2 and A.3 do not use this premise.

For any four modes $a,b,e,f$, the anticommutation relations give

$$
[c_a^\dagger c_b,\,c_e^\dagger c_f]=\delta_{be}\,c_a^\dagger c_f-\delta_{af}\,c_e^\dagger c_b .
$$

Summing this identity over sites or flavours yields

$$
[S^{\alpha\beta},S^{\mu\nu}]=\delta_{\beta\mu}S^{\alpha\nu}-\delta_{\alpha\nu}S^{\mu\beta},\qquad [S^{\alpha\beta},B_{ij}]=0. \tag{A2}
$$

In the second commutator both terms equal $c^\dagger_{i\alpha}c_{j\beta}$ and cancel. The first relation identifies the $S^{\alpha\beta}$ as generators of U($N$), whose traceless combinations generate SU($N$). Since $H$ is built from the $B_{ij}$, the second relation shows that $H$ is SU($N$) invariant.

## A.2 Elimination of multiply occupied sites

The interaction $V$ equals $U$ times the number of pairs of fermions that share a site. By premise 2 its null space $\mathcal H_0$ has one fermion on each site, and its other eigenvalues are at least $U$. We fix the signs of a basis of $\mathcal H_0$ by ordering the creation operators by site:

$$
|\alpha_1\alpha_2\dots\alpha_L\rangle=c^\dagger_{1\alpha_1}c^\dagger_{2\alpha_2}\cdots c^\dagger_{L\alpha_L}|0\rangle . \tag{A3}
$$

This identifies $\mathcal H_0$ with $(\mathbb C^N)^{\otimes L}$, of dimension $N^L$. Being bilinear, $S_i^{\alpha\beta}$ commutes with the creation operators of the other sites. It therefore acts as $|\alpha\rangle\langle\beta|$ on the $i$th factor, with no additional sign.

Let $\Pi$ project onto $\mathcal H_0$, and let $Q=1-\Pi$. One hop from a state of $\mathcal H_0$ empties one site and doubly occupies another, so

$$
\Pi T\Pi=0,\qquad V\,T\Pi=U\,T\Pi . \tag{A4}
$$

By Gershgorin's theorem the eigenvalues of the one-particle hopping matrix have modulus at most $zt$. An eigenvalue of $T$ is a sum of $L$ of them, so $\|T\|\le\tau$. Weyl's inequality for Hermitian matrices then places $N^L$ eigenvalues of $H$ in $[-\tau,\tau]$ and the rest at or above $U-\tau$. By premise 3 these two groups do not overlap. We call the first group the low band.

Take an eigenvector $\psi$ of the low band with energy $E$, and write $\psi_0=\Pi\psi$ and $\psi_1=Q\psi$. Projecting $H\psi=E\psi$ with $\Pi$ and with $Q$ gives

$$
E\psi_0=\Pi T\psi_1,\qquad (QHQ-E)\,\psi_1=-T\psi_0 .
$$

On the range of $Q$ we have $QHQ-E\ge U-2\tau>0$, so this operator can be inverted there. It follows that $\psi_0\ne0$ and

$$
E\psi_0=-\Pi T\,(QHQ-E)^{-1}\,T\psi_0 . \tag{A5}
$$

Taking norms gives $|E|\le\tau^2/(U-2\tau)$, so $E$ is of order $\tau^2/U$.

Now write $QHQ-E=V+X$ on the range of $Q$, with $X=QTQ-E$. Since $\|X\|\le2\tau<U$ and $\|V^{-1}\|\le1/U$ there, the Neumann series

$$
(V+X)^{-1}=V^{-1}-V^{-1}XV^{-1}+\cdots
$$

converges. By (A4), each factor $V^{-1}$ that stands next to $T\Pi$ or $\Pi T$ may be replaced by $1/U$. The part of the second term that contains $E$ contributes $O(\tau^4/U^3)$ to (A5), and so does the sum of all later terms. Hence

$$
E\psi_0=\left[H^{(2)}+H^{(3)}+O(\tau^4/U^3)\right]\psi_0,\qquad H^{(2)}=-\frac{\Pi T^2\Pi}{U},\qquad H^{(3)}=\frac{\Pi T^3\Pi}{U^2}. \tag{A6}
$$

Because $\|\psi_1\|$ is of order $(\tau/U)\|\psi_0\|$, the projections of the $N^L$ orthonormal eigenvectors of the low band form a basis of $\mathcal H_0$ that is orthonormal up to $O(\tau^2/U^2)$. Orthonormalising it changes (A6) by a further $O(\tau^4/U^3)$. To this accuracy the low band, with its multiplicities, is the spectrum of $H^{(2)}+H^{(3)}$.

## A.3 The exchange Hamiltonian

A product of two hops returns a state to $\mathcal H_0$ when the second hop removes a fermion from the doubly occupied site and places it on the empty one. All other products are annihilated by $\Pi$. Each bond therefore contributes two terms, one for each direction of the first hop:

$$
H^{(2)}=-\frac{t^2}{U}\sum_{\langle ij\rangle}\Pi\left(B_{ij}B_{ji}+B_{ji}B_{ij}\right)\Pi . \tag{A7}
$$

For $i\ne j$,

$$
\begin{aligned}
B_{ij}B_{ji}&=\sum_{\alpha\beta}c^\dagger_{i\alpha}c_{j\alpha}c^\dagger_{j\beta}c_{i\beta}
=\sum_{\alpha\beta}c^\dagger_{i\alpha}c_{i\beta}\;c_{j\alpha}c^\dagger_{j\beta}\\
&=\sum_{\alpha\beta}S_i^{\alpha\beta}\left(\delta_{\alpha\beta}-S_j^{\beta\alpha}\right)
=n_i-\sum_{\alpha\beta}S_i^{\alpha\beta}S_j^{\beta\alpha}.
\end{aligned} \tag{A8}
$$

The second equality moves $c_{i\beta}$ past two fermion operators, which leaves the sign unchanged. The third uses the anticommutator on site $j$.

Apply the last sum to a basis state (A3) with flavour $\mu$ on site $i$ and flavour $\nu$ on site $j$. The surviving term has $\beta=\mu$ and $\alpha=\nu$, and it leaves $\nu$ on site $i$ and $\mu$ on site $j$. On $\mathcal H_0$ the sum is thus the transposition $P_{ij}$ of the two flavours:

$$
P_{ij}=\sum_{\alpha\beta}S_i^{\alpha\beta}S_j^{\beta\alpha},\qquad B_{ij}B_{ji}=1-P_{ij}. \tag{A9}
$$

Since $P_{ij}=P_{ji}$, the two terms of each bond in (A7) are equal, and

$$
\boxed{\,H^{(2)}=J\sum_{\langle ij\rangle}\left(P_{ij}-1\right),\qquad J=\frac{2t^2}{U}.\,} \tag{A10}
$$

This is the SU($N$) superexchange Hamiltonian. As $P_{ij}^2=1$, a bond has two energies. A pair symmetric in flavour has energy zero, and by (A9) the hop $B_{ji}$ annihilates it. A pair antisymmetric in flavour has energy $-4t^2/U$. The coupling therefore favours antisymmetric pairs, with a strength independent of $N$.

## A.4 All-to-all coupling and the Casimir operator

Under premise 4 there are $L(L-1)/2$ bonds, and

$$
H^{(2)}=J\left[K-\frac{L(L-1)}2\right],\qquad K=\sum_{i<j}P_{ij}. \tag{A11}
$$

The operator $K$ commutes with every $S^{\alpha\beta}$, because $S^{\alpha\beta}$ is a symmetric sum over sites. It also commutes with every permutation of the $L$ tensor factors, because conjugation by a permutation rearranges the transpositions among themselves.

To express $K$ through the generators, form the quadratic Casimir operator

$$
C=\sum_{\alpha\beta}S^{\alpha\beta}S^{\beta\alpha}=\sum_{i,j}\sum_{\alpha\beta}S_i^{\alpha\beta}S_j^{\beta\alpha}.
$$

On $\mathcal H_0$ a term with $i=j$ equals $\sum_{\alpha\beta}|\alpha\rangle\langle\beta|\beta\rangle\langle\alpha|=N$, and there are $L$ such terms. A term with $i\ne j$ equals $P_{ij}$ by (A9), and each unordered pair occurs twice. Therefore

$$
K=\tfrac12\left(C-NL\right). \tag{A12}
$$

## A.5 The eigenvalues

**Each eigenspace of $K$ contains a highest-weight vector.** The flavour populations $S^{rr}$ are Hermitian and commute with one another and with $K$. An eigenspace of $K$ thus has a basis of vectors with definite populations $\lambda_1,\dots,\lambda_N$, which are non-negative integers with sum $L$. Choose from this basis a vector $v$ with the smallest value of $\sum_r r\lambda_r$.

For $r<s$, the operator $S^{rs}$ maps the eigenspace into itself and converts flavour $s$ into flavour $r$, which lowers that sum by $s-r$. A nonzero $S^{rs}v$ would contradict the choice of $v$. Hence

$$
S^{rr}v=\lambda_r v,\qquad S^{rs}v=0\quad(r<s). \tag{A13}
$$

These conditions define a highest-weight vector of weight $\lambda=(\lambda_1,\dots,\lambda_N)$.

**Its weight is a Young diagram.** For $r<s$, equations (A2) and (A13) give

$$
S^{rs}S^{sr}v=[S^{rs},S^{sr}]\,v=(S^{rr}-S^{ss})\,v=(\lambda_r-\lambda_s)\,v. \tag{A14}
$$

Since $S^{rs}=(S^{sr})^\dagger$, the scalar product with $v$ reads $\|S^{sr}v\|^2=(\lambda_r-\lambda_s)\|v\|^2$. Consequently $\lambda_1\ge\lambda_2\ge\dots\ge\lambda_N\ge0$. The populations are the row lengths of a Young diagram with $L$ boxes and at most $N$ rows. Rows are numbered from the top and columns from the left, both starting at 1.

**The diagram fixes the eigenvalue.** Split $C$ into diagonal terms and the two orderings of each pair of distinct flavours:

$$
C=\sum_r (S^{rr})^2+\sum_{r<s}\left(S^{rs}S^{sr}+S^{sr}S^{rs}\right).
$$

The last product annihilates $v$ by (A13), and the one before it is given by (A14). In $\sum_{r<s}(\lambda_r-\lambda_s)$, a given $\lambda_r$ appears $N-r$ times with a plus sign and $r-1$ times with a minus sign. Thus

$$
Cv=\Big[\sum_r\lambda_r^2+\sum_r(N+1-2r)\lambda_r\Big]v .
$$

The part proportional to $N$ is $N\sum_r\lambda_r=NL$, which cancels the constant in (A12). What remains is $Kv=\kappa_\lambda v$, with

$$
\boxed{\,\kappa_\lambda=\frac12\sum_{r=1}^N\lambda_r\left(\lambda_r-2r+1\right),\qquad E_\lambda=\frac{2t^2}{U}\left[\kappa_\lambda-\frac{L(L-1)}2\right].\,} \tag{A15}
$$

Here $E_\lambda$ is the corresponding eigenvalue of $H^{(2)}$. Define the content of the box in row $r$ and column $p$ as $p-r$. Since

$$
\sum_{p=1}^{\lambda_r}(p-r)=\tfrac12\lambda_r(\lambda_r-2r+1),
$$

the eigenvalue $\kappa_\lambda$ is the sum of the contents of all boxes of the diagram.

**Every such diagram occurs.** Given a diagram with $L$ boxes and at most $N$ rows, assign one site to each box. On the sites of a column of height $m$, form the totally antisymmetric state of the flavours $1,\dots,m$, which exists because $m\le N$. The tensor product of these column states is nonzero and has populations $\lambda_r$.

For $r<s$, the operator $S^{rs}$ annihilates each column state. If $s>m$, there is no flavour $s$ to convert. If $s\le m$, the conversion repeats flavour $r$ in an antisymmetric state, which gives zero. The product therefore satisfies (A13).

It follows that (A15), taken over all diagrams with $L$ boxes and at most $N$ rows, is the complete spectrum of $H^{(2)}$. The number of flavours selects the allowed diagrams, while the energy of a given diagram is independent of $N$.

## A.6 Degeneracies, ground level and gap

Schur–Weyl duality decomposes the tensor space under the commuting actions of U($N$) and of the permutations of its factors:

$$
(\mathbb C^N)^{\otimes L}=\bigoplus_\lambda\mathcal R_\lambda\otimes\mathcal W_\lambda .
$$

The sum runs over the same diagrams. The space $\mathcal R_\lambda$ carries the irreducible representation of U($N$) with highest weight $\lambda$, and $\mathcal W_\lambda$ carries the irreducible representation of the symmetric group with diagram $\lambda$. With $\ell_r=\lambda_r+N-r$, the dimension formulas of Weyl and Frobenius give

$$
d_\lambda=\dim\mathcal R_\lambda=\frac{\prod_{r<s}(\ell_r-\ell_s)}{\prod_r(N-r)!},\qquad f_\lambda=\dim\mathcal W_\lambda=\frac{L!\,\prod_{r<s}(\ell_r-\ell_s)}{\prod_r\ell_r!}. \tag{A16}
$$

By Schur's lemma $C$ is constant on each copy of $\mathcal R_\lambda$, with the value found on its highest-weight vector. The diagram $\lambda$ thus contributes $d_\lambda f_\lambda$ states of energy $E_\lambda$.

The top of the spectrum is zero, since each $P_{ij}-1$ is negative semidefinite and the single row $\lambda=(L)$ has $\kappa_\lambda=L(L-1)/2$.

To find the bottom, suppose that $\lambda_1-\lambda_N\ge2$. Let $r$ be the last row of length $\lambda_1$ and $s$ the first row of length $\lambda_N$, counting empty rows. Moving the final box of row $r$ to the end of row $s$ produces another allowed diagram. The content of that box changes from $\lambda_r-r$ to $\lambda_s+1-s$, so

$$
\delta\kappa=-(\lambda_r-\lambda_s-1)-(s-r)<0. \tag{A17}
$$

Repeating the move lowers the energy until the row lengths differ by at most one. Write $L=qN+m$ with $0\le m<N$. The final diagram is unique: it has $m$ rows of length $q+1$ and $N-m$ rows of length $q$. Adding the contents of the $N\times q$ rectangle to those of the $m$ boxes in column $q+1$ gives

$$
\kappa_{\min}=\frac{Nq(q-N)}2+mq-\frac{m(m-1)}2 . \tag{A18}
$$

If $N$ divides $L$, the ground diagram is a rectangle. Then $\ell_r-\ell_s=s-r$ and (A16) gives $d_\lambda=1$, so the ground level consists of SU($N$) singlets.

In this case every other diagram descends to the rectangle by the moves (A17), and the last move starts from $(q+1,q,\dots,q,q-1)$. That diagram is therefore the first excited level. Its move has $r=1$, $s=N$ and $\lambda_r-\lambda_s=2$, so $\delta\kappa=-N$. The gap of $H^{(2)}$ is

$$
\Delta=NJ=\frac{2Nt^2}{U}\qquad(L=qN). \tag{A19}
$$

## A.7 The third-order term

The leading correction to (A15) comes from $H^{(3)}$ in (A6). For three hops to restore single occupancy, each site must be entered as often as it is left, so the hops must run round a triangle of bonds. For distinct sites $i,j,k$, the reordering used in (A8) gives, on $\mathcal H_0$,

$$
\begin{aligned}
B_{ij}B_{jk}B_{ki}&=\sum_{\alpha\beta\gamma}S_i^{\alpha\gamma}\left(\delta_{\alpha\beta}-S_j^{\beta\alpha}\right)\left(\delta_{\beta\gamma}-S_k^{\gamma\beta}\right)\\
&=1-P_{ij}-P_{ik}+Z_{ijk}.
\end{aligned}
$$

Here $Z_{ijk}=\sum_{\alpha\beta\gamma}S_i^{\alpha\gamma}S_j^{\beta\alpha}S_k^{\gamma\beta}$ permutes the three flavours cyclically. The commutator $[B_{ij},B_{jk}]=B_{ik}$ and (A9) give the other type of ordering:

$$
B_{jk}B_{ij}B_{ki}=B_{ij}B_{jk}B_{ki}-B_{ik}B_{ki}=Z_{ijk}-P_{ij}.
$$

A triangle has two orientations with six orderings each. These twelve products are the two types above, taken over the six assignments of $i,j,k$ to its corners. In their sum the identity and each cyclic permutation have coefficient 6, and each transposition has coefficient $-6$. The sum is therefore $36A_{ijk}$, where

$$
A_{ijk}=\tfrac16\left(1-P_{ij}-P_{jk}-P_{ik}+Z_{ijk}+Z_{ijk}^{-1}\right)
$$

is the orthogonal projector onto states antisymmetric in the three flavours. Each hop carries a factor $-t$, so

$$
H^{(3)}=-\frac{36\,t^3}{U^2}\sum_{\text{triangles}}A_{ijk}. \tag{A20}
$$

This term vanishes on a graph without triangles. It also vanishes for $N=2$, because three factors $\mathbb C^2$ have no totally antisymmetric state.

Under premise 4 there are $\binom L3$ triangles. Being a combination of permutations, $H^{(3)}$ commutes with $K$, so its eigenvalues $\delta E$ add to the $E_\lambda$. Each projector lies between 0 and 1, which gives

$$
-\frac{36\,t^3}{U^2}\binom L3\le\delta E\le0. \tag{A21}
$$

For $L\le N$ the single-column diagram is allowed. Its states are totally antisymmetric, have $A_{ijk}=1$ on every triangle, and attain the lower bound. Their second-order energy is $-L(L-1)J$, so the ratio of the third-order to the second-order term is $3(L-2)\,t/U$.

## A.8 Numerical illustration: a six-site SU(6) cluster

As a model of an SU(6) Mott insulator of $^{173}$Yb atoms, take $N=6$ flavours and six atoms on $L=6$ sites, with equal hopping between all pairs of sites. The assumed parameters are $t/h$ = 50 Hz and $U/h$ = 10000 Hz, where $h$ is Planck's constant. The results below belong to this model.

Here $z=5$ and $\tau/U$ = 0.15, which is below $1/2$ as premise 3 requires. Equation (A10) gives $J/h$ = 0.50 Hz. All eleven diagrams with six boxes have at most six rows, and (A15) and (A16) give the following levels.

| $\lambda$ | $\kappa_\lambda$ | $d_\lambda$ | $f_\lambda$ | States $d_\lambda f_\lambda$ | $E_\lambda/h$ (Hz) |
|---|---|---|---|---|---|
| (6) | 15 | 462 | 1 | 462 | 0 |
| (5,1) | 9 | 1050 | 5 | 5250 | -3.0 |
| (4,2) | 5 | 1134 | 9 | 10206 | -5.0 |
| (4,1,1) | 3 | 840 | 10 | 8400 | -6.0 |
| (3,3) | 3 | 490 | 5 | 2450 | -6.0 |
| (3,2,1) | 0 | 896 | 16 | 14336 | -7.5 |
| (3,1,1,1) | -3 | 280 | 10 | 2800 | -9.0 |
| (2,2,2) | -3 | 175 | 5 | 875 | -9.0 |
| (2,2,1,1) | -5 | 189 | 9 | 1701 | -10.0 |
| (2,1,1,1,1) | -9 | 35 | 5 | 175 | -12.0 |
| (1,1,1,1,1,1) | -15 | 1 | 1 | 1 | -15.0 |

The numbers of states add up to 46656, which is the dimension $6^6$ of $\mathcal H_0$. The diagrams (4,1,1) and (3,3) have equal content sums, as do (3,1,1,1) and (2,2,2), so $H^{(2)}$ has nine distinct levels.

The ground state is the nondegenerate singlet in which the six flavours are totally antisymmetrised over the six sites. The first excited level contains 175 states. In agreement with (A19), it lies higher by $\Delta/h$ = 3.0 Hz, or $\Delta/k_B$ = 1.44 × 10⁻¹⁰ K with $k_B$ Boltzmann's constant.

By (A21), the third-order term lowers the singlet by $|\delta E|/h$ = 0.90 Hz, which is 6.0 % of the magnitude of its second-order energy. It lowers every other state by at most this amount and raises none. The smallest separation between distinct levels in the table is 1.0 Hz, which exceeds that shift. Through third order in $t/U$, states belonging to different levels of (A15) therefore keep their order, and the ground state of the model remains the SU(6) singlet.